# Maximum supersaturation on a Burton-Cabrera-Frank terrace, derived two ways

A calculation of whether new islands will nucleate on a stepped crystal surface must first decide which supersaturation to put into the nucleation barrier. The ratio of the arriving flux to the equilibrium flux is the simplest choice, but it ignores the adatoms lost to the steps. For the silicon carbide surface treated below, with a miscut of 0.2 degrees, that ratio is 1.31, while the largest supersaturation on the terrace is 1.14. With the edge energy assumed below, the first number gives a nucleation barrier of about 9 $kT$ and the second about 19 $kT$, so the estimated nucleation rates differ by a factor of order $10^4$. In 4H-SiC the choice bears on polytype control: a step edge exposes the stacking sequence that the crystal should continue, whereas an island on a flat terrace can start with another stacking, such as that of 3C.

## The model

Two parallel, straight steps bound a terrace $-L/2<x<L/2$. Adatoms arrive with uniform flux $J$ per unit area and time, diffuse with coefficient $D$, and desorb with a constant probability per unit time $1/\tau$. Their density per unit area is $n(x)$. The steps exchange adatoms with the terrace so fast that the density beside them stays at its equilibrium value $n_{eq}$. Adatoms do not interact, no islands form, and the steps move slowly enough for the density to be steady. Define

$$\lambda=\sqrt{D\tau},\qquad J_{eq}=\frac{n_{eq}}{\tau},\qquad u=\frac{L}{2\lambda},\qquad S=\frac{n}{n_{eq}} .$$

Here $\lambda$ is the diffusion length and $J_{eq}$ is the flux that balances desorption when the density is $n_{eq}$ everywhere. The result to be derived, for $J>J_{eq}$, is

$$S_{max}-1=\left(\frac{J}{J_{eq}}-1\right)\left(1-\frac{1}{\cosh u}\right),\tag{1}$$

with the maximum at the midpoint.

## First derivation: balance on a slice

The diffusion current in the $+x$ direction is $-Dn'$. A slice of width $dx$ therefore gains $Dn''\,dx$ by diffusion and $J\,dx$ by arrival, and loses $(n/\tau)\,dx$ by desorption. In the steady state

$$Dn''+J-\frac{n}{\tau}=0,\qquad n(\pm L/2)=n_{eq}.\tag{2}$$

A constant density $J\tau$ satisfies the equation but not the edge conditions. Put $n=J\tau+f$. Then $Df''=f/\tau$, or $f''=f/\lambda^2$, whose general solution is $A\cosh(x/\lambda)+B\sinh(x/\lambda)$. The two edges have the same density, so the odd part vanishes and $B=0$. The edge condition then gives $J\tau+A\cosh u=n_{eq}$, hence

$$n(x)=J\tau-(J\tau-n_{eq})\frac{\cosh(x/\lambda)}{\cosh u}.\tag{3}$$

For $J>J_{eq}$ the factor $J\tau-n_{eq}=\tau(J-J_{eq})$ is positive. The hyperbolic cosine is smallest at $x=0$, so the least is subtracted there and the midpoint is the maximum. Setting $x=0$ and subtracting $n_{eq}$,

$$n(0)-n_{eq}=(J\tau-n_{eq})\left(1-\frac{1}{\cosh u}\right).\tag{4}$$

Division by $n_{eq}$, with $J\tau/n_{eq}=J/J_{eq}$, gives (1). For $J<J_{eq}$ the sign of the factor reverses: the midpoint is then a minimum, and the steps feed the terrace.

## Second derivation: the fate of one adatom

The same result follows from the history of a single adatom, without solving a differential equation.

**From density to residence time.** If the flux were $J_{eq}$, the uniform density $n_{eq}$ would persist. Because the adatoms are independent, the excess $w=n-n_{eq}$ is the density of a population that arrives with flux $J-J_{eq}$ and disappears on reaching a step. Let $g(x,t|x')$ be the probability density of finding an adatom at $x$, still on the terrace, a time $t$ after it arrived at $x'$. Adding all arrival places and times,

$$w(0)=(J-J_{eq})\int dx'\int_0^\infty dt\;g(0,t|x').$$

Hops between two neighbouring sites are equally likely in both directions, and the total rate of leaving is the same at every terrace site. A path from $x'$ to $0$ therefore has the same weight as its reverse, so $g(0,t|x')=g(x',t|0)$. The double integral becomes the mean time that an adatom starting at the midpoint spends on the terrace. During that time it desorbs at rate $1/\tau$, so its probability $P$ of desorbing before it meets a step is the mean time divided by $\tau$. Thus

$$w(0)=(J-J_{eq})\,\tau P.\tag{5}$$

**The probability.** Let $C(\ell)$ be the probability that an adatom gets a distance $\ell$ to either side of its starting point before desorbing. To reach $\pm2\ell$ from $0$ it must first reach $\pm\ell$, with probability $C(\ell)$. Suppose it is at $+\ell$. The points $0$ and $2\ell$ are both a distance $\ell$ away; it reaches one of them with probability $C(\ell)$, each being equally likely. At $2\ell$ the task is done; at $0$ it starts afresh, since desorption has no memory. Therefore

$$C(2\ell)=C(\ell)^2\,\frac{1+C(2\ell)}{2}.$$

Collecting $C(2\ell)$ gives $C(2\ell)[2-C(\ell)^2]=C(\ell)^2$. With $K=1/C$ this reads

$$K(2\ell)=2K(\ell)^2-1,$$

which is the doubling rule of the hyperbolic cosine. Since $K\ge1$, write $K(\ell)=\cosh\varphi(\ell)$ with $\varphi\ge0$; then $\varphi(2\ell)=2\varphi(\ell)$.

The behaviour at small $\ell$ fixes $\varphi$. Without desorption the mean square displacement grows as $2Dt$, so the mean time to reach $\pm\ell$ is $\ell^2/(2D)$. For small $\ell$ the probability of desorbing in that time is $\ell^2/(2D\tau)=\ell^2/(2\lambda^2)$ to leading order. Hence $K\approx1+\ell^2/(2\lambda^2)$. Comparison with $\cosh\varphi\approx1+\varphi^2/2$ shows that $\varphi(\ell)$ approaches $\ell/\lambda$ as $\ell\to0$. Repeated halving gives $\varphi(\ell)=2^m\varphi(\ell/2^m)$, and letting $m$ grow yields $\varphi(\ell)=\ell/\lambda$ for any $\ell$. So

$$C(\ell)=\frac{1}{\cosh(\ell/\lambda)},\qquad P=1-C(L/2)=1-\frac{1}{\cosh u}.$$

Inserted in (5) and divided by $n_{eq}=J_{eq}\tau$, this is (1).

**The place of the maximum.** Let $q(x)$ be the probability that an adatom starting at $x$ reaches a step before desorbing. One that starts at the midpoint must pass $+x$ or $-x$ on its way, and by symmetry both have the same $q$. Hence $C(L/2)=C(x)\,q(x)$. As $C(x)\le1$, $q(x)$ is never smaller than its midpoint value. The argument leading to (5) holds for any starting point, so the excess is largest at the midpoint, where escape to a step is least likely.

A random walk on a lattice with 20 sites from midpoint to step tests the probability. For $u=1.203$, 40,000 walkers gave a desorbed fraction of 0.4493, against 0.4492 from the formula. The sampling error is about 0.0025, so the closeness of the last digit is accidental.

## What each derivation assumes

Both require independent adatoms, a constant desorption rate, steady conditions and steps that hold $n_{eq}$. Both also treat distance as continuous: the first when it writes $n''$, the second when it halves $\ell$ without limit.

They differ in the symmetry they use. The second needs hops that are equally likely forward and backward, and the same rates everywhere on the terrace; otherwise path reversal, the doubling rule or both can fail. The first needs only a local balance. If the steps move with speed $v$, a term $vn'$ is added to (2) in the frame of the steps. If attachment to a step is slow, the edge condition changes. In both cases the method of solution survives, though the maximum may leave the midpoint.

The second derivation shows why the two factors in (1) separate. The flux difference $J-J_{eq}$ sets the rate at which excess adatoms arrive, and the ratio $L/\lambda$ sets the fraction of those starting at the midpoint that would desorb. It also shows that the separation rests on independence: when adatoms meet and form islands, the fate of one depends on the others, and (1) loses its basis.

## Dependence on flux, spacing and diffusion length

**Flux.** For $J>J_{eq}$ and at fixed $L$, $\lambda$ and $J_{eq}$, $S_{max}$ is linear in $J$ with slope $(1-1/\cosh u)/J_{eq}$. The excess $S_{max}-1$ is proportional to $J-J_{eq}$, not to $J$, so near equilibrium a modest change of flux has a large relative effect.

**Spacing.** For $u\ll1$, $1-1/\cosh u\approx u^2/2$, and

$$S_{max}-1\approx\left(\frac{J}{J_{eq}}-1\right)\frac{L^2}{8\lambda^2},\qquad n(0)-n_{eq}\approx\frac{(J-J_{eq})L^2}{8D}.$$

The second form contains $\tau$ only through $J_{eq}$, because nearly every adatom reaches a step. For $u\gg1$, $S_{max}$ tends to $J/J_{eq}$. Between these limits define the local exponent at fixed $J$, $J_{eq}$ and $\lambda$:

$$p=\frac{d\ln(S_{max}-1)}{d\ln L}=\frac{u\sinh u/\cosh^2u}{1-1/\cosh u}=\frac{u\sinh u}{\cosh u\,(\cosh u-1)}=\frac{u\coth(u/2)}{\cosh u}.$$

The last step uses $\sinh u/(\cosh u-1)=\coth(u/2)$. The exponent starts at 2 and tends to 0. It falls steadily, since

$$\frac{d\ln p}{du}=\frac1u-\frac1{\sinh u}-\tanh u$$

is negative: from $\sinh u<u\cosh u$,

$$\frac1u-\frac1{\sinh u}=\frac{\sinh u-u}{u\sinh u}<\frac{\cosh u-1}{\sinh u}=\tanh\frac u2<\tanh u.$$

**Diffusion length.** At fixed $J$, $J_{eq}$ and $L$, only $u=L/(2\lambda)$ changes, so the exponent with respect to $\lambda$ is $-p$: a longer diffusion length lowers $S_{max}$. The outcome is different if $\tau$ alone grows while $D$, $J$ and $n_{eq}$ are fixed. Using $\tau=L^2/(4Du^2)$ in (4),

$$n(0)-n_{eq}=\frac{JL^2}{4D}\,\frac{\tanh u}{u}\,\frac{\tanh(u/2)}{u}-n_{eq}\left(1-\frac1{\cosh u}\right),$$

where $1-1/\cosh u=\tanh u\tanh(u/2)$ was used in the first term. As $\tau$ grows, $u$ falls. Both fractions containing tanh then rise and the subtracted term shrinks, so $S_{max}$ rises. The reason is that $J_{eq}=n_{eq}/\tau$ has fallen. If instead equilibrium with the vapour fixes $J_{eq}$, then $n_{eq}$ grows in step with $\tau$ and the first rule applies.

**Fixed growth rate.** From (3), the current into each edge is $\lambda(J-J_{eq})\tanh u$. Two edges collect from a width $L$, and $2\lambda/L=1/u$. With $\Omega$ the crystal volume per Si-C pair, the growth rate is

$$R=\Omega(J-J_{eq})\frac{\tanh u}{u}.\tag{6}$$

Solving for $J-J_{eq}$, inserting it in (1) and using $(1-1/\cosh u)/\tanh u=\tanh(u/2)$,

$$S_{max}-1=\frac{R}{\Omega J_{eq}}\,u\tanh\frac u2 .\tag{7}$$

At fixed $R$ the supersaturation does not saturate; on wide terraces it grows in proportion to $L$, because the flux must be raised to make up for desorption.

## Example: step-flow growth of 4H-SiC

Take 1873 K and let silicon be the rate-limiting species. A rough equilibrium silicon pressure of $3\times10^{-4}$ Torr gives, through the kinetic gas formula $P_{\rm Si}/\sqrt{2\pi mkT}$, where $P_{\rm Si}$ is this pressure, $m$ is the mass of a silicon atom and every atom is taken to stick, $J_{eq}=4.595\times10^{16}$ cm$^{-2}$s$^{-1}$. Choose $J=6.00\times10^{16}$ cm$^{-2}$s$^{-1}$, so $J/J_{eq}=1.306$, and a round $\lambda=30$ nm. Steps one bilayer high, $h=0.252$ nm, have spacing $L=h/\tan\theta$ at miscut $\theta$.

At 0.2 degrees, $L=72.2$ nm and $u=72.2/60=1.203$. Then

$$S_{max}-1=0.306\times0.449=0.137 .$$

With $\Omega=0.0207$ nm$^3$, $\Omega(J-J_{eq})$ is 10.5 µm/h; multiplied by $\tanh u/u=0.694$ it gives $R=7.3$ µm/h. At the same $J$, $J_{eq}$ and $\lambda$:

| Miscut (deg) | $L$ (nm) | $S_{max}-1$ | $p$ | $R$ (µm/h) |
|---|---|---|---|---|
| 4 | 3.6 | 0.00055 | 2.00 | 10.5 |
| 1 | 14.4 | 0.0086 | 1.95 | 10.3 |
| 0.2 | 72.2 | 0.137 | 1.23 | 7.3 |
| 0.05 | 289 | 0.301 | 0.08 | 2.2 |

A finite-difference solution of (2) with 1000 cells reproduced these four maxima to within a relative $5\times10^{-5}$. At 0.2 degrees the quadratic law would be too high by a factor 1.61. Doubling $J$ there raises the excess from 0.137 to 0.724, since $J-J_{eq}$ grows 5.3 times. Doubling $\lambda$ lowers it to 0.048 at fixed $J_{eq}$, but raises it to 0.66 if $\tau$ alone changes at fixed $D$ and $n_{eq}$. Matching the 4-degree growth rate requires $J=6.62\times10^{16}$ cm$^{-2}$s$^{-1}$ and gives an excess of 0.198.

**How wide may the terrace be?** A disc-shaped island of radius $r$, with edge energy $\gamma$ per length and area $A$ per pair, costs $2\pi r\gamma-\pi r^2kT\ln S/A$, provided carbon stays at its equilibrium activity. Setting the derivative to zero gives the critical radius and barrier

$$r^*=\frac{\gamma A}{kT\ln S},\qquad \Delta G^*=\frac{\pi\gamma^2A}{kT\ln S}.$$

Take a round $\gamma=0.5$ eV/nm, with $kT=0.1614$ eV and $A=0.0822$ nm$^2$. A crude nucleation rate is $Dn_{eq}^2e^{-\Delta G^*/kT}$, with prefactor $1.2\times10^{17}$ cm$^{-2}$s$^{-1}$ for $D=1.4\times10^{-6}$ cm$^2$/s. Tolerating one nucleus per cm$^2$ per hour requires a barrier of 47.5 $kT$. In units of $kT$ the barrier is $\pi\gamma^2A/[(kT)^2\ln S]=2.48/\ln S$, hence $\ln S_c=2.48/47.5=0.052$ and $S_c=1.053$. Setting $S_{max}=S_c$ in (1) and solving for $L$,

$$L_c=2\lambda\,\mathrm{arcosh}\frac{J/J_{eq}-1}{J/J_{eq}-S_c}=60\ \mathrm{nm}\times\mathrm{arcosh}\,1.21\approx38\ \mathrm{nm},$$

or a miscut of at least 0.38 degrees. The prefactor is uncertain by more than an order of magnitude: a Becker-Döring sum over island sizes gives, at 0.2 degrees, a rate about 9 times larger when normalised to the adatom density and about 1600 times larger when normalised to the density of lattice sites. Since it enters through a logarithm, $L_c$ only moves within about 35 to 39 nm. If $S_c\ge J/J_{eq}$, this criterion sets no limit. Doubling $\gamma$ moves the limit to 126 nm and 0.11 degrees, and above $\gamma=1.13$ eV/nm the limit disappears at this flux, so the design number is no better than the edge energy. The value 0.5 eV/nm is illustrative and probably low. The equilibrium coverage $n_{eq}A=2.4\times10^{-4}$ corresponds to an adatom formation energy of 1.34 eV, which the disc formula reproduces for a single pair only with $\gamma\approx1.3$ eV/nm, and cutting one Si-C bond of about 4 eV per lattice constant gives about 6 eV/nm for a bare, unrelaxed step. With such values this criterion would set no limit at any miscut unless $J/J_{eq}$ were larger.

At 4 degrees the critical radius would be 462 nm on a terrace 3.6 nm wide: such a disc does not fit. At 0.05 degrees the midpoint nucleation rate, applied to the whole terrace, gives some 3500 nuclei per area $L^2$ during the growth of one layer for $\gamma=0.5$ eV/nm and the crude prefactor, and $5\times10^4$ to $9\times10^6$ with the Becker-Döring rates. Islands would then consume the adatoms, and the tabulated 0.301 cannot be trusted.

## The neglected effects and the real case

Step motion and crowding are small here. At 0.2 degrees $vL/D$ is $3\times10^{-4}$, and even a value of 0.1 changes the excess by less than one part in $10^4$. The midpoint coverage is about $3\times10^{-4}$ for the assumed hop barrier of 1.2 eV.

An extra barrier at the descending edge matters on narrow terraces. Let it impose $n-n_{eq}=-d\,n'$ there, with $d=1.67$ nm for an extra 0.3 eV. For $u\ll1$, measure $y$ from the other edge. Desorption of the excess is then negligible, and the excess obeys $w''=-G$ with constant $G=(J-J_{eq})/D$, so $w=by-Gy^2/2$, and the edge condition gives $b=GL(L/2+d)/(L+d)$. The peak lies at $y=b/G$ with height $b^2/(2G)$, compared with $GL^2/8$ when $d=0$. At 4 degrees this puts the peak at $0.66L$ and raises the excess 1.73 times; at 0.2 degrees the full equation gives a factor of only 1.03. The assumption of instant exchange is itself strained at 4 degrees: a kinetic length of one lattice constant, 0.308 nm, at both edges raises the excess 1.34 times there, against 1.01 times at 0.2 degrees.

Epitaxy of 4H-SiC for power devices commonly uses a miscut near 4 degrees and temperatures around 1600 °C, so the first row is the typical one and the last two are far from it. Real surfaces break the assumption of equal single steps. Bunches four bilayers high at 4 degrees widen the terraces to 14.4 nm and, at fixed flux, raise the excess 15.6 times, to 0.0086. The result is also sensitive to the equilibrium flux, which depends strongly on temperature. With a rough sublimation energy of 5.5 eV, cooling by 50 K at fixed $J$ and $\lambda$ lowers $J_{eq}$ to $1.83\times10^{16}$ cm$^{-2}$s$^{-1}$ and raises the excess at 0.2 degrees from 0.137 to 1.02; if $\lambda$ is also allowed to follow the temperature, with the hop barrier of 1.2 eV and the desorption energy of 2.9 eV implied by $\tau$ and an attempt rate of $10^{13}$ s$^{-1}$, it grows to 35 nm and the excess is 0.85. An equilibrium pressure of $10^{-4}$ Torr instead of the rough $3\times10^{-4}$ Torr at 1873 K would give $J/J_{eq}\approx3.9$ and an excess of about 1.3. The diffusion length is also uncertain: at fixed fluxes, 10 nm gives 0.29 there and 100 nm gives 0.019. Carbon kinetics, etching by hydrogen and wandering of the steps are outside the model, so the limiting miscut found above is an estimate for the stated inputs and not a process specification. The remaining values are in the numerical output.

## Calculated quantities

```
temperature 1873 K; Si pressure 3.0e-04 Torr
arrival flux J 6.000e+16 cm^-2 s^-1
equilibrium flux J_eq 4.595e+16 cm^-2 s^-1
wide-terrace limit J/J_eq 1.3058
diffusion length 30.0 nm; bilayer height 0.252 nm
lattice constant a 0.308 nm; kT 0.1614 eV
hop barrier 1.20 eV; attempts 1.0e+13 s^-1
D 1.400e-06 cm^2/s; tau 6.428 us
area per pair 0.08215 nm^2; volume 0.02070 nm^3
miscut(deg)  L(nm)  u  S_max-1  exponent p  R(um/h)
4.00  3.60  0.0601  5.5085e-04  1.9970  10.461
1.00  14.44  0.2406  8.6452e-03  1.9528  10.276
0.20  72.19  1.2032  1.3738e-01  1.2314  7.265
0.05  288.77  4.8128  3.0088e-01  0.0795  2.176
0.2 deg: quadratic law / full result 1.611
0.2 deg: S_max-1 at doubled J 0.7240
0.2 deg: desorption chance, walk 0.4493, formula 0.4492
0.2 deg, lam doubled, S_max-1:
  by D alone 0.0481
  by tau, fixed D and n_eq 0.6638
  by tau, fixed D and J_eq 0.0481
0.2 deg, lam 10 nm, fixed J and J_eq: S_max-1 0.2893
0.2 deg, lam 100 nm, fixed J and J_eq: S_max-1 0.0189
0.2 deg at the 4 deg growth rate: J 6.618e+16 cm^-2 s^-1
  S_max-1 0.1978
4 deg, four-bilayer bunches: L 14.42 nm, S_max-1 8.6195e-03
  ratio to unbunched 15.65
edge energy 0.50 eV/nm; nucleation prefactor 1.22e+17 cm^-2 s^-1
miscut(deg)  barrier(kT)  radius(nm)  nuclei per L^2 per layer
4.00  4497.6  462.14  0.0e+00
1.00  287.7  29.57  2.4e-121
0.20  19.2  1.98  3.5e-03
0.05  9.4  0.97  3.5e+03
0.2 deg nucleation rate 5.4e+08 cm^-2 s^-1
barrier for 1 nucleus per cm^2 per hour 47.53 kT
edge 0.5 eV/nm: S_c 1.0535, L_c 38.4 nm, least miscut 0.376 deg
edge 1.0 eV/nm: S_c 1.2317, L_c 125.7 nm, least miscut 0.115 deg
0.2 deg: step speed 578.2 nm/s, v*L/D 2.98e-04
  change of S_max-1 if v*L/D were 0.1: -6.6e-05
adatom coverage at midpoint, 0.2 deg 2.76e-04
extra edge barrier 0.30 eV: kinetic length 1.67 nm
  4.0 deg: S_max-1 times 1.731, peak at x/L 0.158
  0.2 deg: S_max-1 times 1.027, peak at x/L 0.011
1823 K (sublimation 5.5 eV): J_eq 1.829e+16 cm^-2 s^-1
  S_max-1: 4 deg 4.1070e-03, 0.2 deg 1.0243
```
